# The LNV gradient at an idempotent density matrix and simplified minimization: a numerical check

```python
"""
Result under test: for Omega(P) = Tr[(3P^2 - 2P^3)(H - mu I)] the gradient,
defined by dOmega = Tr(gradient dP), becomes at an idempotent P
    G = PH + HP - 2PHP,
which is traceless and independent of mu.
H: Hermitian Hamiltonian, P: density matrix (occupations 0 to 1),
mu: chemical potential, D = P - P^2: idempotency error, N = Tr P.
Also tested: the line X = P - lam*G, its spectrum, energy and purification.
"""
import numpy as np
from scipy.constants import e as joule_per_ev
from scipy.optimize import minimize_scalar


def mcweeny(x):
    return 3 * x @ x - 2 * x @ x @ x


def omega(p, h, mu):
    return np.trace(mcweeny(p) @ (h - mu * np.eye(len(h))))


def numerical_gradient(p, h, mu, step=1e-4):
    """Entry-by-entry central differences of omega."""
    n = len(h)
    grad = np.zeros((n, n), dtype=complex)
    for i in range(n):
        for j in range(n):
            d = np.zeros((n, n))
            d[i, j] = step
            grad[j, i] = (omega(p + d, h, mu)
                          - omega(p - d, h, mu)) / (2 * step)
    return grad


def simplified_gradient(p, h):
    return p @ h + h @ p - 2 * p @ h @ p


def purify(x, cycles=60):
    for _ in range(cycles):
        x = mcweeny(x)
    return x


def upper_projector(x):
    """Projector on the eigenvectors of x with eigenvalue above 1/2."""
    w, v = np.linalg.eigh(x)
    v = v[:, w > 0.5]
    return v @ v.conj().T


def line_coefficients(p, h):
    grad = simplified_gradient(p, h)
    g2 = grad @ grad
    g = np.trace(g2).real
    c2 = np.trace(g2 @ (np.eye(len(h)) - 2 * p) @ h).real
    c3 = 2 * np.trace(g2 @ g2).real
    return g, c2, c3


def best_step(g, c2, c3):
    return g / (c2 + np.sqrt(c2**2 + 3 * c3 * g))


# ---------- tests on random complex Hermitian matrices ----------
rng = np.random.default_rng(7)
n, n_el = 7, 3


def random_hermitian(size):
    a = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return (a + a.conj().T) / 2


H = random_hermitian(n)
V = np.linalg.eigh(random_hermitian(n))[1][:, :n_el]
P = V @ V.conj().T
Q = np.eye(n) - P
G = simplified_gradient(P, H)

# idempotent P: derivative from the definition against the simplified form
for mu in (-2.0, 0.0, 1.3):
    num = numerical_gradient(P, H, mu)
    assert np.allclose(num, G, atol=1e-6)
    assert abs(np.trace(num)) < 1e-6

# general P: full gradient, its trace, and its dependence on mu
R = 0.3 * random_hermitian(n) + 0.4 * np.eye(n)
D = R - R @ R
for mu in (-2.0, 1.3):
    num = numerical_gradient(R, H, mu)
    shifted = H - mu * np.eye(n)
    full = (3 * (R @ shifted + shifted @ R)
            - 2 * (R @ R @ shifted + R @ shifted @ R + shifted @ R @ R))
    split = (simplified_gradient(R, H) + 2 * (D @ H + H @ D) - 6 * mu * D)
    assert np.allclose(num, full, atol=1e-6)
    assert np.allclose(num, split, atol=1e-6)
    assert abs(np.trace(num) - 6 * np.trace(D @ shifted)) < 1e-5
assert abs(np.trace(simplified_gradient(R, H)) - 2 * np.trace(D @ H)) < 1e-10
assert np.linalg.norm(D) > 0.1

# geometry of G
comm = P @ H - H @ P
assert np.allclose(G, P @ H @ Q + Q @ H @ P)
assert np.allclose(G, P @ comm - comm @ P)
assert np.allclose(P @ G + G @ P, G)
assert np.isclose(np.trace(G @ H).real, np.linalg.norm(comm)**2)
assert np.isclose(np.trace(G @ G).real, np.linalg.norm(comm)**2)
eigvec = np.linalg.eigh(H)[1][:, [0, 2, 5]]
excited = eigvec @ eigvec.conj().T
assert np.linalg.norm(simplified_gradient(excited, H)) < 1e-12

# spectrum and trace along the line
s = np.linalg.svd(Q @ H @ P, compute_uv=False)[:n_el]
for lam in (0.05, 0.2, 0.6):
    X = P - lam * G
    assert np.allclose(X @ X - X, lam**2 * G @ G)
    root = np.sqrt(0.25 + lam**2 * s**2)
    expected = np.sort(np.concatenate(
        [0.5 + root, 0.5 - root, np.zeros(n - 2 * n_el)]))
    assert np.allclose(np.linalg.eigvalsh(X), expected)
    assert abs(np.trace(mcweeny(X)) - n_el) < 1e-10
    assert abs(np.trace(mcweeny(mcweeny(X))) - n_el) < 1e-9

# cubic line energy: interpolation of omega against the coefficients
g, c2, c3 = line_coefficients(P, H)
lams = np.array([0.0, 0.1, 0.2, 0.3])
for mu in (-2.0, 1.3):
    vals = [omega(P - t * G, H, mu).real for t in lams]
    fit = np.linalg.solve(np.vander(lams, 4, increasing=True), vals)
    e_start = np.trace(P @ H).real - mu * n_el
    assert np.allclose(fit, [e_start, -g, c2, c3], atol=1e-8)
lam_best = best_step(g, c2, c3)
search = minimize_scalar(lambda t: omega(P - t * G, H, 0.7).real,
                         bounds=(0, 3 * lam_best), method="bounded",
                         options={"xatol": 1e-10})
assert abs(search.x - lam_best) < 1e-6

# purification limit lam * s_max = 1/sqrt(2)
for factor, keeps in ((0.98, True), (1.02, False)):
    X = P - factor / (np.sqrt(2) * s[0]) * G
    pure = purify(X)
    assert np.linalg.norm(pure @ pure - pure) < 1e-10
    assert abs(np.trace(pure) - n_el) < 1e-9
    same = np.linalg.norm(pure - upper_projector(X)) < 1e-8
    assert same == keeps

# ---------- worked example: four-site chain ----------
delta, hop, sites, electrons = 1.0, -1.0, 4, 2
h = np.diag(delta * np.array([-1.0, 1.0, -1.0, 1.0]))
h += hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
p = np.diag([1.0, 0.0, 1.0, 0.0])
levels = np.linalg.eigvalsh(h)
e_exact = levels[:electrons].sum()

print("On-site energies -/+ (eV):", -delta, delta)
print("Hopping (eV):", hop, " electrons:", electrons)
print("Levels (eV):", " ".join(f"{x:.6f}" for x in levels))
print(f"Energy from diagonalization (eV): {e_exact:.8f}")

grad0 = simplified_gradient(p, h)
print("Gradient G at the start, rows (eV):")
for row in grad0:
    print("  ", " ".join(f"{x + 0.0:5.2f}" for x in row))
mu_a, mu_b = 0.0, 0.5
num_a = numerical_gradient(p, h, mu_a)
num_b = numerical_gradient(p, h, mu_b)
assert np.allclose(num_a, grad0, atol=1e-6)
assert np.allclose(num_b, grad0, atol=1e-6)
print("Two chemical potentials compared (eV):", mu_a, mu_b)
print(f"Largest numerical gradient change (eV): "
      f"{np.abs(num_a - num_b).max():.1e}")

soft = 0.9 * p
print("Contrast: low-site occupations 0.9, high-site 0")
for mu in (mu_a, mu_b):
    tr = np.trace(numerical_gradient(soft, h, mu)).real
    print(f"  full gradient trace at mu={mu} eV (eV): {tr:.4f}")
print(f"  simplified gradient trace (eV): "
      f"{np.trace(simplified_gradient(soft, h)):.4f}")

g, c2, c3 = line_coefficients(p, h)
lam = best_step(g, c2, c3)
s_max = np.linalg.norm(grad0, 2)
X = p - lam * grad0
print(f"g (eV^2): {g:.4f}")
print(f"c2 (eV^3): {c2:.4f}")
print(f"c3 (eV^4): {c3:.4f}")
print(f"Best step lambda (1/eV): {lam:.6f}")
print(f"Largest singular value s_max (eV): {s_max:.6f}")
print(f"lambda*s_max: {lam * s_max:.6f}  limit: {1 / np.sqrt(2):.6f}")
print("Eigenvalues of X:",
      " ".join(f"{x:.6f}" for x in np.linalg.eigvalsh(X)))
print(f"Start energy (eV): {np.trace(p @ h):.6f}")
print(f"Energy after one McWeeny step (eV): "
      f"{np.trace(mcweeny(X) @ h):.6f}")
print(f"Energy after full purification (eV): "
      f"{np.trace(purify(X) @ h):.6f}")
print(f"Trace of X after one McWeeny step: {np.trace(mcweeny(X)):.10f}")

print("Descent: step, energy (eV), norm of G (eV), trace of P")
energies = []
largest_ratio = 0.0
for count in range(200):
    grad = simplified_gradient(p, h)
    size = np.linalg.norm(grad)
    energies.append(np.trace(p @ h))
    if count < 6 or size < 1e-7:
        print(f"  {count:3d} {energies[-1]:.8f} {size:.2e} "
              f"{np.trace(p):.8f}")
    if size < 1e-7:
        break
    lam = best_step(*line_coefficients(p, h))
    largest_ratio = max(largest_ratio, lam * np.linalg.norm(grad, 2))
    p = purify(p - lam * grad)

assert size < 1e-7
assert np.all(np.diff(energies) < 1e-11)
assert largest_ratio < 1 / np.sqrt(2)
assert abs(energies[-1] - e_exact) < 1e-10
assert abs(np.trace(p) - electrons) < 1e-10
vec = np.linalg.eigh(h)[1][:, :electrons]
assert np.linalg.norm(p - vec @ vec.T) < 1e-6
print(f"Largest lambda*s_max in the descent: {largest_ratio:.6f}")
print(f"Final energy (eV): {energies[-1]:.8f}")
print(f"Final energy (J): {energies[-1] * joule_per_ev:.6e}")
print(f"Final minus diagonalization, absolute (eV): "
      f"{abs(energies[-1] - e_exact):.1e}")
print("tests ok")
```

Running it gives:

```
On-site energies -/+ (eV): -1.0 1.0
Hopping (eV): -1.0  electrons: 2
Levels (eV): -1.902113 -1.175571 1.175571 1.902113
Energy from diagonalization (eV): -3.07768354
Gradient G at the start, rows (eV):
    0.00 -1.00  0.00  0.00
   -1.00  0.00 -1.00  0.00
    0.00 -1.00  0.00 -1.00
    0.00  0.00 -1.00  0.00
Two chemical potentials compared (eV): 0.0 0.5
Largest numerical gradient change (eV): 1.0e-08
Contrast: low-site occupations 0.9, high-site 0
  full gradient trace at mu=0.0 eV (eV): -1.0800
  full gradient trace at mu=0.5 eV (eV): -1.6200
  simplified gradient trace (eV): -0.3600
g (eV^2): 6.0000
c2 (eV^3): 6.0000
c3 (eV^4): 28.0000
Best step lambda (1/eV): 0.205213
Largest singular value s_max (eV): 1.618034
lambda*s_max: 0.332042  limit: 0.707107
Eigenvalues of X: -0.100210 -0.015835 1.015835 1.100210
Start energy (eV): -2.000000
Energy after one McWeeny step (eV): -2.736628
Energy after full purification (eV): -2.849413
Trace of X after one McWeeny step: 2.0000000000
Descent: step, energy (eV), norm of G (eV), trace of P
    0 -2.00000000 2.45e+00 2.00000000
    1 -2.84941309 1.23e+00 2.00000000
    2 -3.06405623 2.71e-01 2.00000000
    3 -3.07698715 6.53e-02 2.00000000
    4 -3.07764642 1.43e-02 2.00000000
    5 -3.07768156 3.48e-03 2.00000000
   13 -3.07768354 2.78e-08 2.00000000
Largest lambda*s_max in the descent: 0.332042
Final energy (eV): -3.07768354
Final energy (J): -4.930993e-19
Final minus diagonalization, absolute (eV): 4.4e-16
tests ok
```
